# Turn-off voltage division and silicon avalanche in a GaN cascode

A normally-on GaN transistor is made normally-off by placing a low-voltage silicon MOSFET in series with its source. The GaN gate is tied to the MOSFET source, which is taken as ground. The GaN source and the MOSFET drain meet at the midpoint M. At turn-off the MOSFET gate is held at ground, and an inductive load drives a constant current \(I\) into the GaN drain D until a freewheeling diode stops the drain at the bus voltage \(V\).

Let \(v_M\) be the midpoint voltage, \(w\) the GaN drain-source voltage, and \(v_D=v_M+w\) the drain voltage. The GaN threshold is \(-V_T\), with \(V_T>0\), and its channel is taken to close sharply there. Three capacitances matter, each assumed positive and dependent on its own voltage alone:

- \(C_D(w)\), between D and M, with charge \(Q_D(w)=\int_0^w C_D\,dx\);
- \(C_M(v_M)\), from M to ground, with charge \(Q_M(v_M)=\int_0^{v_M}C_M\,dx\). It contains the MOSFET output capacitance and the GaN gate-source capacitance;
- \(C_{GD}\), between the GaN drain and its grounded gate.

Until part (f), the MOSFET channel is assumed to switch off at once, at \(v_M=0\). Leakage and package inductance are left out until part (h).

## (a) How does the GaN transistor turn off?

**Write the current laws at D and M, and show that the midpoint voltage rises until the GaN channel closes.**

The GaN gate is at ground and its source at \(v_M\), so \(v_{GS}=-v_M\). The channel closes when \(v_M=V_T\). Let \(i_{ch}\ge0\) be the channel current from D to M. The load current at D divides among the channel and two capacitances:

\[
I=i_{ch}+C_D\dot w+C_{GD}(\dot v_M+\dot w). \tag{1}
\]

At M, the channel current and the displacement current through \(C_D\) arrive, and with the MOSFET off they can only charge \(C_M\):

\[
C_M\dot v_M=i_{ch}+C_D\dot w. \tag{2}
\]

The current in \(C_{GD}\) returns to ground through the gate connection and does not enter M. Solving (1) for \(\dot w\) gives

\[
\dot w=\frac{I-i_{ch}-C_{GD}\dot v_M}{C_D+C_{GD}}. \tag{3}
\]

Insert this in (2), multiply by \(C_D+C_{GD}\), and collect the terms in \(\dot v_M\):

\[
\left[C_M(C_D+C_{GD})+C_DC_{GD}\right]\dot v_M=C_{GD}\,i_{ch}+C_DI. \tag{4}
\]

The right side is positive, so \(v_M\) rises throughout. It reaches \(V_T\) provided that the drain has not been stopped first. The same rise puts a reverse voltage \(v_M\) on the GaN gate, so a high midpoint stresses both devices.

## (b) How is the voltage divided if the silicon does not break down?

**Let \(w=v_0\) at the instant when \(v_M=V_T\), and let \(V>V_T+v_0\). Find the equation for the final \(v_M\), show that it has one solution, and treat constant capacitances.**

After pinch-off \(i_{ch}=0\), and (2) becomes \(C_M\dot v_M=C_D\dot w\). Each side is the time derivative of a charge. Integration from pinch-off, where \((v_M,w)=(V_T,v_0)\), to the end, where \(w=V-v_M\), gives

\[
Q_M(v_M)-Q_M(V_T)=Q_D(V-v_M)-Q_D(v_0). \tag{5}
\]

The two devices receive equal charge after pinch-off, not equal voltage. The starting point matters: \(C_M\) already holds \(Q_M(V_T)\), most of which may have come through the open channel. The capacitance \(C_{GD}\) affects the division through \(v_0\) alone; it also slows the edge.

For uniqueness, define

\[
F(v)=Q_M(v)-Q_M(V_T)+Q_D(v_0)-Q_D(V-v).
\]

Its derivative is \(F'(v)=C_M(v)+C_D(V-v)>0\). At the ends of the allowed range,

\[
F(V_T)=Q_D(v_0)-Q_D(V-V_T)<0,\qquad
F(V-v_0)=Q_M(V-v_0)-Q_M(V_T)>0.
\]

There is therefore one root between \(V_T\) and \(V-v_0\). Differentiating (5) with respect to \(V\) at fixed \(v_0\) gives \(C_M\,dv_M/dV=C_D(1-dv_M/dV)\), hence

\[
\frac{dv_M}{dV}=\frac{C_D}{C_D+C_M}. \tag{6}
\]

For constant capacitances, (5) reads \(C_M(v_M-V_T)=C_D(V-v_M-v_0)\). Writing \(V-v_M=(V-V_T)-(v_M-V_T)\) and collecting terms,

\[
v_M=V_T+\frac{C_D}{C_D+C_M}\,(V-V_T-v_0). \tag{7}
\]

This is a capacitive divider acting on the voltage added after pinch-off. If \(C_M\gg C_D\), the midpoint stays near \(V_T\), provided that the ratio is small enough to offset a large \(V\).

## (c) When does the silicon avalanche, and how much charge does it carry?

**Let the MOSFET clamp ideally at \(V_A>V_T\). Find the bus voltage at onset, and the avalanche charge and energy per turn-off.**

Because \(F\) increases, the root of (5) lies above \(V_A\) when \(F(V_A)<0\), that is, when

\[
Q_D(V-V_A)>Q_D(v_0)+Q_M(V_A)-Q_M(V_T).
\]

Equality defines the onset voltage \(V_{on}\):

\[
Q_D(V_{on}-V_A)=Q_D(v_0)+Q_M(V_A)-Q_M(V_T). \tag{8}
\]

Above onset, the midpoint stops at \(V_A\) while the drain continues to rise. With an avalanche current \(i_{av}\) leaving M, the current law is \(C_M\dot v_M=C_D\dot w-i_{av}\). The left side is now zero, so \(i_{av}=C_D\dot w\). During this interval \(w\) goes from \(V_{on}-V_A\) to \(V-V_A\), and

\[
Q_{av}=Q_D(V-V_A)-Q_D(V_{on}-V_A).
\]

Substituting (8),

\[
Q_{av}=Q_D(V-V_A)-Q_D(v_0)-\left[Q_M(V_A)-Q_M(V_T)\right]. \tag{9}
\]

This is the charge mismatch: what the GaN drain-source capacitance delivers after pinch-off, less what the midpoint can store between \(V_T\) and \(V_A\). Since the voltage is fixed during the avalanche, the energy dissipated in the silicon is

\[
E_{av}=\int V_A i_{av}\,dt=V_AQ_{av}. \tag{10}
\]

## (d) What happens in a 400 V switch?

**Take \(V=400\) V, \(I=5\) A, \(V_T=20\) V, \(V_A=33\) V and a switching frequency of 500 kHz. The capacitances are**

\[
C_M=\frac{1500\ \text{pF}}{\sqrt{1+v_M/0.8\ \text{V}}}+100\ \text{pF},\qquad
C_D=25\ \text{pF}+\frac{200\ \text{pF}}{(1+w/50\ \text{V})^2},
\]

**with \(C_{GD}=10\) pF. The channel current is \(i_{ch}=G(V_T-v_M)\tanh(w/w_k)\) below pinch-off, with \(G=4\) A/V and \(w_k=10\) V. Find the division and the avalanche loss.**

Integrating the capacitances, with voltages in V and charges in nC,

\[
Q_M(v)=2.4\left(\sqrt{1+v/0.8}-1\right)+0.1\,v,\qquad
Q_D(w)=0.025\,w+\frac{0.2\,w}{1+w/50}.
\]

Hence \(Q_M(20)=11.84\) nC, \(Q_M(33)=16.50\) nC and \(Q_D(367)=17.98\) nC. Numerical integration of (1) and (2) up to pinch-off gives \(v_0=6.42\) V, so \(Q_D(v_0)=1.30\) nC.

Without breakdown, and with the capacitance laws continued beyond 33 V, equation (5) would put the midpoint at 71.0 V. The silicon cannot support this. Equation (8) places the onset at a bus voltage of 79.2 V, far below 400 V. Equation (9) then gives

\[
Q_{av}=17.98-1.30-(16.50-11.84)=12.02\ \text{nC}.
\]

The energy per turn-off is \(33\ \text{V}\times12.02\ \text{nC}=0.397\ \mu\text{J}\), and at 500 kHz the power is 0.198 W. The GaN transistor ends with 367 V across it and 33 V of reverse gate bias.

Integrating the current laws through the whole edge, with a steep avalanche branch in place of the ideal clamp, gives 12.01 nC. This tests (9) given \(v_0\), which comes from the same integration. Doubling \(C_{GD}\) lengthens the time to reach the bus from 6.50 to 7.31 ns but leaves the avalanche charge at 12.04 nC, as the absence of \(C_{GD}\) from (9) suggests.

## (e) Does a smaller load current protect the silicon?

**Show that \(v_0\to0\) as \(I\to0\) in this channel model, and state the effect on \(Q_{av}\) at fixed \(V\).**

Choose a gate overdrive \(u_1=\sqrt{IV_T/G}\). For small \(I\) it is less than \(V_T\) and greater than \(I/G\). Define \(w_1\) by \(Gu_1\tanh(w_1/w_k)=I\).

While \(V_T-v_M\ge u_1\), the voltage \(w\) cannot rise through \(w_1\): there the channel would carry at least \(I\), and (3) with \(\dot v_M>0\) would make \(\dot w\) negative. The initial on-state voltage is also below \(w_1\), since the overdrive is then \(V_T>u_1\).

From overdrive \(u_1\) to pinch-off, (2) gives \(C_D\dot w=C_M\dot v_M-i_{ch}\le C_M\dot v_M\). Integrating and adding the two contributions,

\[
Q_D(v_0)\le Q_D(w_1)+Q_M(V_T)-Q_M(V_T-u_1). \tag{11}
\]

As \(I\to0\), \(u_1\to0\). Also \(\tanh(w_1/w_k)=I/(Gu_1)=\sqrt{I/(GV_T)}\to0\), so \(w_1\to0\). Both contributions vanish, and so does \(v_0\).

By (9), \(v_0=0\) gives the largest avalanche charge at fixed \(V\), here 13.31 nC. A light load is therefore the unfavourable limit, provided that its current still brings the drain to the full bus voltage. With everything else fixed, the integrated edges give:

| Load (A) | \(v_0\) (V) | \(Q_{av}\) (nC) |
|---|---|---|
| 0.5 | 1.87 | 12.91 |
| 5 | 6.42 | 12.01 |
| 10 | 9.67 | 11.45 |

The change is modest because \(Q_D(v_0)\) is a small part of the charge delivered at 400 V.

## (f) What if the MOSFET turns off slowly?

**Let its channel current fall linearly from \(I\) to zero in a time \(t_f\). When does this alter the balance?**

The MOSFET current \(i_{Si}\) must now be subtracted on the right of (2). Eliminating \(i_{ch}+C_D\dot w\) with (1),

\[
C_M\dot v_M=I-i_{Si}-C_{GD}\dot v_D.
\]

If the drain voltage does not fall, the last term can only reduce the charge stored at M. By the end of the current fall, that charge is at most

\[
\int_0^{t_f}(I-i_{Si})\,dt=\int_0^{t_f}\frac{It}{t_f}\,dt=\frac{It_f}{2}.
\]

Pinch-off needs \(Q_M(V_T)\). The MOSFET is thus off before pinch-off if

\[
t_f<\frac{2Q_M(V_T)}{I}=\frac{2\times11.84\ \text{nC}}{5\ \text{A}}=4.74\ \text{ns}. \tag{12}
\]

This condition is sufficient, not necessary. For a slower MOSFET, let \(Q_{late}\) be the charge its channel carries after pinch-off. Integrating the modified current law subtracts \(Q_{late}\) from (9), provided that the midpoint is at \(V_A\) when the drain reaches the bus, has not fallen back below \(V_T\) after pinch-off, and the MOSFET is off by then. For \(t_f=8\) ns, the integrated edge gives \(v_0=7.57\) V, \(Q_{late}=0.99\) nC and \(Q_{av}=10.82\) nC. The avalanche charge falls by about 10% relative to abrupt turn-off. This is not a saving by itself, since the slow channel also dissipates energy.

## (g) What added capacitor prevents avalanche?

**Connect a capacitor \(C_x\) from M to ground. Find the value that keeps \(v_M\le V_s\), where \(V_T<V_s<V_A\), and apply it with \(V_s=28\) V.**

The capacitor adds \(C_x(v-V_T)\) to \(F(v)\). The root is at or below \(V_s\) when \(F(V_s)\ge0\):

\[
C_x(V_s-V_T)+Q_M(V_s)-Q_M(V_T)+Q_D(v_0)-Q_D(V-V_s)\ge0.
\]

Here \(Q_M\) still excludes \(C_x\). Dropping the non-negative \(Q_D(v_0)\) makes the requirement stricter, so it is enough that

\[
C_x\ge\frac{Q_D(V-V_s)-[Q_M(V_s)-Q_M(V_T)]}{V_s-V_T}. \tag{13}
\]

With the charge functions of part (d), in nC and V,

\[
C_x=\frac{1}{8}\left[0.025(372)+\frac{0.2(372)}{1+372/50}-2.4\left(\sqrt{36}-\sqrt{26}\right)-0.1(8)\right]\text{nF}=1.894\ \text{nF}.
\]

The integrated edge with this capacitor ends at 26.56 V, without avalanche. The margin below 28 V comes from \(v_0\), which rises to 19.45 V at the same load. Equation (6), with \(C_x\) included in \(C_M\), gives a slope of 12.2 mV/V. Edges ending at 390 and 410 V give the same value, so a 10 V rise of the bus moves the midpoint by about 0.12 V.

Protection has a cost. The added capacitor stores

\[
\tfrac12C_xv_M^2=\tfrac12(1.894\ \text{nF})(26.56\ \text{V})^2\approx0.67\ \mu\text{J}.
\]

If the MOSFET discharges it from this voltage at the next turn-on, that energy is lost, and it exceeds the 0.397 µJ of avalanche energy. In this example the capacitor removes the avalanche stress without necessarily reducing the total loss.

## (h) How far do the numbers apply to real devices?

**Estimate the neglected effects and state where the charge balance fails.**

The parameters are rough values in the regime of a 600 V class GaN transistor with a 30 V class MOSFET. They do not describe a particular product. The value of \(v_0\) depends on the channel law near pinch-off. A current quadratic in the overdrive, equal to the linear law at full overdrive, gives \(v_0\approx15\) V, an onset near 100 V and \(Q_{av}\approx10.6\) nC. Equations (5) to (10) keep their form, and the \(v_0=0\) value of 13.31 nC remains an upper bound. The 20 V threshold magnitude is on the high side. At fixed \(v_0\), (9) gives \(\partial Q_{av}/\partial V_T=C_M(V_T)=0.39\) nC/V, so with \(v_0\) unchanged a lower threshold magnitude reduces the avalanche charge by widening the storage window. The full effect also includes the change of \(v_0\) with the threshold, and the slope grows as \(V_T\) falls: with \(V_T=10\) V and everything else fixed, \(Q_{av}\) is about 7.4 nC. Abrupt MOSFET turn-off is a doubtful assumption, because a fall time of several nanoseconds is comparable with the whole edge; part (f) gives a correction of about 10% for a fall time of 8 ns, and other fall times need their own calculation. In this example, a rise of \(V_A\) with heating changes the avalanche charge more than the avalanche energy. With an assumed rise of 0.1% per kelvin, silicon 75 K hotter has \(V_A=35.5\) V, and \(Q_{av}\) falls to 11.14 nC, about 7% below the example. The energy \(V_AQ_{av}\) stays close to 0.40 µJ, because the higher clamp voltage offsets the smaller charge. This near cancellation is particular to the parameters. At fixed \(v_0\), \(\partial(V_AQ_{av})/\partial V_A=Q_{av}-V_A(C_D+C_M)\), with the capacitances taken at the clamped voltages, and here the two terms are 12.0 and 11.8 nC. With \(C_D\) twice as large, the same heating lowers the charge by about 3% and raises the energy by about 4%. The estimate also leaves out the fall of \(G\) with temperature, which raises \(v_0\) and lowers \(Q_{av}\) somewhat further.

Package inductance makes the midpoint ring. For an undamped loop of inductance \(L\) and capacitance \(C_D\), with M clamped, a current amplitude \(I\) corresponds to a charge amplitude \(I/\omega=I\sqrt{LC_D}\). With \(L=0.5\) nH, the final value \(C_D(367\ \text{V})=27.9\) pF and the full 5 A, this is 0.59 nC, about 5% of \(Q_{av}\). That inductance represents a short package connection only. The loop through \(C_D\) also closes through the bus and the freewheeling diode, whose inductance adds to \(L\). For a total of 5 nH the same estimate gives 1.87 nC. In this loop \(C_{GD}\) lies in parallel with \(C_D\) and takes part of the current, which lowers the charge through \(C_D\) to \(IC_D\sqrt{L/(C_D+C_{GD})}\approx1.6\) nC, about 13% of \(Q_{av}\). The board layout can therefore matter more than the package. These values indicate the scale of the oscillating charge; they are not calculated corrections to \(Q_{av}\). An avalanche resistance of 50 mΩ adds at most \(5\ \text{A}\times0.05\ \Omega=0.25\) V to the clamp voltage.

Leakage of 10 µA for 1 µs moves 0.010 nC, which is negligible here. This charge grows with the blocking time, however. The capacitive division therefore describes the state just after the edge; during a long off-state, the difference between the two devices' leakage currents can move the midpoint away from it. The numerical output lists the values used above.

## Calculated quantities

```
Bus 400 V, load 5 A, 500 kHz
V_T 20 V, V_A 33 V, safe limit 28 V
Silicon C_J0 1500 pF, phi 0.8 V, exponent 1/2
GaN C_GS 100 pF, C_GD 10 pF
GaN C_D: 25 pF + 200 pF/(1+w/50 V)^2
GaN channel 4 A/V, knee 10 V
Q_M(V_T): 11.84 nC
Q_M(V_A): 16.50 nC
Q_M(V_A)-Q_M(V_T): 4.66 nC
Q_D(V-V_A): 17.98 nC
v0 at pinch-off: 6.42 V
Q_D(v0): 1.30 nC
Time of pinch-off: 2.42 ns
Time drain reaches bus: 6.50 ns
Midpoint without breakdown, charge balance: 71.03 V
Midpoint without breakdown, transient: 71.03 V
Constant-capacitance check (50, 500 pF), formula: 53.21 V
Constant-capacitance check, transient: 53.21 V
Avalanche onset bus voltage: 79.2 V
Avalanche onset bus voltage, v0=0: 64.6 V
Avalanche charge, formula: 12.02 nC
Avalanche charge, transient: 12.01 nC
Avalanche charge, v0=0: 13.31 nC
Avalanche energy per turn-off: 0.397 uJ
Avalanche power: 0.198 W
GaN drain-source voltage when clamped: 367 V
Avalanche charge with doubled C_GD: 12.04 nC
Time to bus with doubled C_GD: 7.31 ns
Load 0.5 A: v0 1.87 V, Q_av 12.91 nC
Load 5.0 A: v0 6.42 V, Q_av 12.01 nC
Load 10.0 A: v0 9.67 V, Q_av 11.45 nC
Added capacitor for safe limit: 1894 pF
v0 with added capacitor: 19.45 V
Midpoint with added capacitor, balance: 26.56 V
Midpoint with added capacitor, transient: 26.56 V
Slope dv_M/dV, formula: 12.20 mV/V
Slope dv_M/dV, transients: 12.20 mV/V
Silicon fall-time limit: 4.74 ns
Fall time 8 ns: v0 7.57 V, late channel charge 0.99 nC
Avalanche charge at that fall time: 10.82 nC
Silicon 75 K hotter (0.1 %/K): V_A 35.5 V, Q_av 11.14 nC
Q_av change per volt of V_T (fixed v0): 0.39 nC/V
Avalanche resistance 50 mohm, drop at most: 0.25 V
Package inductance 0.5 nH, ringing charge at most: 0.59 nC
Leakage 10 uA for 1 us: 0.010 nC
```
